Steady diffusion through a bilayer: thickness over diffusivity times solubility

A copper line in an integrated circuit is separated from the surrounding low-k dielectric by a barrier a few nanometres thick. During an anneal some copper may dissolve in the barrier, cross it, enter the dielectric and leave at the far side. Suppose that copper diffuses a thousand times more slowly in the barrier than in the dielectric. It seems to follow that the barrier sets the flux. That conclusion can fail badly, because a slow layer that dissolves much copper may carry as large a flux as a fast layer that dissolves little. What has to be compared is each layer's thickness divided by the product of its diffusivity and solubility.

Take a neutral, dilute species at uniform temperature T, moving along x through layer 1 and then layer 2. Layer i has thickness d_i and constant diffusivity D_i. Let c be the number of dissolved atoms per volume, μ their chemical potential, and μ_Cu the chemical potential of bulk copper. In a dilute solution the atoms do not influence one another, and their mixing entropy gives μ a logarithmic dependence on c:

μ = g_i + kT ln(c/N_i).

Here N_i is the density of available sites and g_i the free energy of placing an atom on one of them. The solubility S_i is the concentration in equilibrium with bulk copper. Setting μ = μ_Cu gives

S_i = N_i exp[−(g_i − μ_Cu)/kT].

Equivalently, μ_Cu = g_i + kT ln(S_i/N_i). Subtracting this from the expression for μ removes g_i and N_i:

μ = μ_Cu + kT ln(c/S_i).

It is convenient to define the activity

a = exp[(μ − μ_Cu)/kT], so that c = S_i a.

Bulk copper has a = 1, and a region held free of copper has a = 0. The linear relation between c and a is Henry's law.

The mean force on an atom is −dμ/dx. With mobility M_i its drift velocity is −M_i dμ/dx, so the flux, counted positive towards larger x, is J = −M_i c dμ/dx. Inside a uniform layer dμ/dx = (kT/c) dc/dx, hence J = −M_i kT dc/dx. This is Fick's law if M_i = D_i/kT. Therefore

J = −(D_i c/kT) dμ/dx.

From the definition of a, dμ/dx = (kT/a) da/dx. Inserting this and c = S_i a, the factors kT and a cancel:

J = −D_i S_i da/dx.

The product D_i S_i, the permeability, thus plays the part of a conductivity, with activity as the potential. The flux is linear in a, not in μ. For a small difference Δμ about a state of activity a, one may write Δa ≈ a Δμ/kT, but between copper and a perfect sink this linearization is useless, since μ tends to −∞ at the sink.

At the interface, atoms hop both ways. Near its two sides let the activities be a₁ and a₂. In the dilute limit each one-way rate is proportional to the activity on its own side, and the two coefficients must be equal, because the net flux vanishes when a₁ = a₂. Hence

J = (a₁ − a₂)/R_int.

If exchange is fast, R_int is small, and a finite J leaves no appreciable jump of a. The chemical potential is then continuous, while the concentration is not:

c₂/c₁ = S₂/S₁.

In the steady state no copper accumulates, so J is the same in both layers. Let the outer faces have activities a_0 and a_L, and let a_m be the common value at the interface. Integrating J = −D_i S_i da/dx across each layer gives

a_0 − a_m = J d₁/(D₁S₁),
a_m − a_L = J d₂/(D₂S₂).

Adding these eliminates a_m:

J = (a_0 − a_L)/(R₁ + R₂), R_i = d_i/(D_i S_i).

A finite interface resistance R_int is simply added to the denominator. In a graded structure the same integration gives R = ∫dx/(DS).

The sum R₁ + R₂ fixes the flux together with the activities at the faces. If concentrations are prescribed instead, solubility enters differently. Let the entrance concentration be c_0 and the exit be empty. Then a_0 = c_0/S₁, and multiplying numerator and denominator by S₁ gives

J = c_0/[d₁/D₁ + (S₁/S₂) d₂/D₂].

Now the ratio of solubilities is enough, and for S₁ = S₂ diffusivities and thicknesses suffice. The simpler sum d₁/D₁ + d₂/D₂ amounts to assuming that concentration is continuous at the interface.

A hopping picture shows why solubility must appear. Let atoms sit on sites of energy E, measured from bulk copper, and cross saddles of energy E_s. Let the attempt frequency ν and the spacing λ be the same in both layers. The occupation of a site is a exp(−E/kT), and the rate of leaving it over a saddle is ν exp[−(E_s − E)/kT]. In the product of the two, E cancels. With one site per area λ², the net flux between neighbours i and i+1 is

J = (ν/λ²) exp(−E_s/kT) (a_i − a_{i+1}).

In the same model

D = νλ² exp[−(E_s − E)/kT], S = λ⁻³ exp(−E/kT),

so that

DS = (ν/λ) exp(−E_s/kT).

Each hop is therefore a resistance λ/(DS), set by the height of the saddle above bulk copper. Deeper sites hold atoms longer, which lowers D, but they also hold more atoms, which raises S by the same factor. As long as few sites are filled, a low diffusivity caused by deep sites therefore gives no protection in the steady state; one caused by high saddles does. Sites so deep that nearly all are occupied block further entry, and the flux can then fall.

For a numerical case, take copper, a 3 nm barrier of the TaN type, a 100 nm porous SiCOH-type film, and a perfect sink, at 673 K. The parameters are rough, illustrative ones: D₁ = 1×10⁻¹⁷ cm²/s and S₁ = 1×10²⁰ cm⁻³ for the barrier, D₂ = 1×10⁻¹⁴ cm²/s and S₂ = 1×10¹⁶ cm⁻³ for the film. The permeabilities are 1×10³ and 1×10² cm⁻¹ s⁻¹, so the slower layer is the more permeable one. With thicknesses in centimetres,

R₁ = 3×10⁻⁷/10³ = 3.0×10⁻¹⁰ cm² s,
R₂ = 1×10⁻⁵/10² = 1.0×10⁻⁷ cm² s,
J = 1/(1.003×10⁻⁷) = 9.97×10⁶ cm⁻² s⁻¹.

The barrier supplies 0.3% of the resistance. Judged by d/D alone, with 3×10¹⁰ s/cm for the barrier and 1×10⁹ s/cm for the film, it would supply 97%. Continuous concentration would give

J_false = S₁/(d₁/D₁ + d₂/D₂) = 10²⁰/(3.1×10¹⁰) = 3.2×10⁹ cm⁻² s⁻¹,

which is 324 times too large. It fills the film's entrance with far more copper than the film can hold in equilibrium with the barrier. In the correct solution the interface activity is 0.997, and the concentration falls there from about 1×10²⁰ to 1×10¹⁶ cm⁻³, while μ lies a mere 0.17 meV below its bulk value.

This result was tested with a hopping chain of 0.02 nm cells, in which neither continuity of μ nor addition of resistances was imposed. Its steady flux is 9.9703×10⁶ cm⁻² s⁻¹, against 9.9701×10⁶ from the formula. The relative difference of 2×10⁻⁵ is understood: the chain has one bond fewer than its number of cells, and the missing barrier bond has resistance 2×10⁻⁹/10³ = 2×10⁻¹² cm² s, which is 2×10⁻⁵ of the total.

Exchanging the layers leaves the flux unchanged, in the formula because a sum does not depend on order, and in the chain to all printed digits. The stored copper does change. Next to the source the barrier has a ≈ 1 and holds S₁d₁ = 3×10¹³ cm⁻². Next to the sink its mean activity is about 0.0015, and it holds about 4.5×10¹⁰ cm⁻². This symmetry refers to fixed outer activities; with a fixed entrance concentration, the earlier formula shows that order matters.

To see what would make the barrier effective, hold its thickness, its diffusivity and the film fixed, and vary S₁. The resistances are equal at

S₁ = d₁D₂S₂/(d₂D₁) = 3×10¹⁷ cm⁻³.

Below this value the barrier has the larger resistance. At S₁ = 1×10¹⁴ cm⁻³, R₁ = 3.0×10⁻⁴ cm² s and the flux is 3.3×10³ cm⁻² s⁻¹, a reduction by a factor of about 3000 without any change of diffusivity.

The two barriers respond very differently to defects. The activity at the film's entrance cannot exceed 1, so in this model even complete removal of the first barrier raises the steady flux by no more than R₁/R₂ = 0.3%. The delay it causes before the steady state is a separate matter, taken up below. For the low-solubility barrier, open areas matter. If sideways spreading is ignored, an open fraction f passes f/R₂, which equals the flux through the intact barrier when f = 3.3×10³ × 10⁻⁷ = 3.3×10⁻⁴. For small holes this is far too generous. If bulk copper fills an isolated round hole of radius r much smaller than d₂ and touches the film, the dissolved atoms spread out sideways, and the flow is about 4D₂S₂r instead of πr²D₂S₂/d₂. It is larger by 4d₂/(πr), or about 25 times for r = 5 nm, and the open fraction needed is smaller by the same factor.

A steady flux says nothing about the time needed to reach it. For an initially empty bilayer with a = 1 at x = 0 and a = 0 at x = L = d₁ + d₂, conservation of copper gives

S ∂a/∂t = ∂/∂x (DS ∂a/∂x).

Let R = R₁ + R₂ and define

w(x) = (1/R) ∫₀ˣ dx′/(DS).

This function rises from 0 to 1 and satisfies DS dw/dx = 1/R. Multiply the conservation law by w and integrate over the stack. Integration by parts on the right gives

d/dt ∫S a w dx = [w DS ∂a/∂x]₀ᴸ − ∫(dw/dx) DS (∂a/∂x) dx.

At x = 0 the bracket vanishes with w. At x = L it is −J_out, where J_out is the outgoing flux. In the last integral, DS dw/dx = 1/R is constant, so the integral is [a(L) − a(0)]/R = −1/R. Consequently

d/dt ∫S a w dx = −J_out + 1/R.

Integrating from the empty initial state, the amount Q that has left per area is

Q(t) = t/R − ∫S a w dx.

At late times a approaches its steady form 1 − w, and

Q → (t − t_lag)/R, t_lag = R ∫S w(1 − w) dx.

Write f_i = R_i/R. In layer 1, w = f₁ξ with ξ running from 0 to 1, and

∫₀¹ (f₁ξ − f₁²ξ²) dξ = f₁/2 − f₁²/3.

In layer 2, measured back from the exit, 1 − w = f₂ξ, which gives the same expression with f₂. Thus

t_lag = R[S₁d₁(f₁/2 − f₁²/3) + S₂d₂(f₂/2 − f₂²/3)].

For a single layer f = 1, and RSd/6 reduces to d²/(6D), from which solubility has disappeared. For two layers it remains. In the example f₁ = 0.0030 and f₂ = 0.9970, so

t_lag = 1.003×10⁻⁷ × (4.48×10¹⁰ + 1.67×10¹⁰) = 6.2×10³ s,

or 1.7 h. The barrier contributes the larger term despite its small resistance, because it must be loaded with copper. A direct time-dependent solution, evaluated at forty times the lag, confirmed this value within 0.2%, for either order of the layers.

A one-hour anneal is therefore not steady. After 3600 s the outgoing flux is 27% of its final value, and 2.5×10⁹ cm⁻² have passed, against 3.6×10¹⁰ cm⁻² for a steady flux from the start. Since 3600 s is shorter than t_lag, the late-time line would give a negative amount; it does not apply yet. Without the barrier the lag would be only d₂²/(6D₂) ≈ 1700 s, and about 2×10¹⁰ cm⁻² would pass in the same hour, some eight times more: a layer with 0.3% of the resistance still matters in a short anneal.

The lag also distinguishes changes that the steady flux cannot see. Deepen the barrier sites by 0.2 eV with the saddles fixed. With kT = 0.0580 eV, S₁ rises and D₁ falls by exp(0.2/0.0580) ≈ 31, and the flux is unchanged, as the hopping chain confirms to four digits. The first term of the lag grows by that factor, and the whole lag becomes 23 times longer in the dilute formula, which is still a fair approximation at the resulting site filling of about 6%. Such a barrier delays copper without reducing its eventual flux. Conversely, the low-solubility barrier cuts the flux about 3000-fold, yet its lag is 6500 s. That this is so close to the original lag is particular to these values. For R₁ much smaller than R₂ the lag formula tends to d₁²/(2D₁) + d₂²/(6D₂), and for R₁ much larger than R₂ to d₁²/(6D₁) + d₂²/(2D₂); here d₁²/D₁ = 9000 s and d₂²/D₂ = 10000 s happen to be nearly equal.

Two assumptions of the derivation cost little here. If the barrier has N = 5×10²² sites per cm³, its filling at a = 1 is 0.2%. When an occupied site blocks entry, the occupation is θ = Ka/(1 + Ka) with K = S₁/N, and the local permeability is proportional to dθ/da = K/(1 + Ka)², reduced by about 2K = 0.4% near a = 1. Since the barrier has 0.3% of the resistance, the flux falls by about 0.001%. Filling of a limited set of traps in the film is not covered by this estimate. As for the interface, one 0.3 nm hop with the film's own saddle adds 0.3% of R₂. To add 10%, the interface saddle would have to be higher by kT ln(0.1/0.003) = 0.20 eV.

Electric charge can be far more serious. For an ion of charge +q in a potential φ, the force comes from μ + qφ. With ψ = qφ/kT,

J = −DS(da/dx + a dψ/dx) = −DS e^(−ψ) d(a e^ψ)/dx.

The conserved flux now meets the resistance ∫e^ψ dx/(DS), with a e^ψ as the continuous potential. Let ψ fall linearly from 0 to −u across the film, which means a voltage V = ukT/q driving ions towards the sink. Then

R₂ → (R₂/d₂) ∫₀^(d₂) e^(−ux/d₂) dx = R₂(1 − e^(−u))/u.

For u → 0 this returns R₂; for large u it tends to R₂/u. At 5 V, or 0.5 MV/cm, u = 5/0.0580 = 86 and the film's resistance falls to 1.16×10⁻⁹ cm² s. With a conducting, field-free barrier in series the total is 1.46×10⁻⁹ cm² s, and the flux rises by a factor of 69. The barrier's share of the resistance has grown to about 20%, although nothing in the barrier has changed. Since the field lowers only the film's resistance, the gain cannot exceed (R₁ + R₂)/R₁. For the intact low-solubility barrier this bound is 1.0003, and the voltage hardly changes the steady flux.

The ions also create a field of their own. Its strength is measured by qS₂d₂²/ε divided by kT/q, which is 11.6 for a relative permittivity of 2.7, so it cannot be dismissed. A numerical solution of Poisson's equation together with drift and diffusion, with both film faces at fixed potential, gives 0.72 times the neutral flux at zero voltage: the positive charge raises the potential inside the film and opposes entry. At a small voltage of 0.3 V the factor is 3.4, against 5.1 without space charge, and at 5 V it is 66 against 69. These values assume full ionization in the film and the same entry solubility as for neutral copper.

Set beside a real interconnect, the thicknesses and the anneal temperature are of the usual order, whereas the transport parameters are uncertain by large factors. The barrier solubility was chosen high to separate the two criteria, and an effective barrier must have a much lower permeability than the one assumed. Real barriers may also conduct copper along grain boundaries, and a real far side is seldom a perfect sink; if it reaches activity a_L, the neutral flux is multiplied by 1 − a_L. Of the departures from the neutral, dilute model evaluated here at 673 K, ion drift at 5 V moves the steady flux of the example stack furthest, by a factor of nearly 70; this holds only because the film carries nearly all the resistance there.

Nor can the result be carried unchanged to the temperature of use. Take rough activation energies for diffusion and solution of 2.0 and 0.3 eV in the barrier, and 1.2 and 0.8 eV in the film. The permeabilities then have energies 2.3 and 2.0 eV, so the barrier's resistance grows faster on cooling. At 378 K its share is about 15%, and the neutral steady flux is about 2×10⁻⁵ cm⁻² s⁻¹. The corresponding lag, for an initially empty stack, is about 6×10⁷ years, so with these parameters neutral diffusion never becomes steady in service. Nor is the steady value an upper bound: a film that took up copper during the anneal is supersaturated after cooling, and can release it at a far higher rate. Resistances measured at an anneal temperature rank the layers at that temperature; ranking them elsewhere requires the energies of both diffusion and solution. The full set of values is in the numerical output.

Table of computed values

```
anneal temperature = 673 K, kT = 0.05799 eV
barrier: d = 3 nm, D = 1.0e-17 cm2/s
barrier: S = 1.0e+20 cm^-3, D*S = 1.000e+03 cm^-1 s^-1
film: d = 100 nm, D = 1.0e-14 cm2/s
film: S = 1.0e+16 cm^-3, D*S = 1.000e+02 cm^-1 s^-1
R1 = 3.0000e-10, R2 = 1.0000e-07, sum = 1.0030e-07 cm2 s
barrier share of true resistance = 0.299 %
d/D: barrier 3.000e+10, film 1.000e+09 s/cm
barrier share by d/D alone = 96.77 %
steady flux, formula = 9.97009e+06 cm^-2 s^-1
steady flux, hopping chain = 9.97029e+06 cm^-2 s^-1
flux with layers exchanged, chain = 9.97029e+06 cm^-2 s^-1
flux if concentration were continuous = 3.226e+09 cm^-2 s^-1
false flux / true flux = 323.5
interface activity = 0.99701
interface mu - mu_Cu = -0.174 meV
interface c: barrier 9.9701e+19 cm^-3
interface c: film 9.9701e+15 cm^-3
barrier S for equal resistances = 3.00e+17 cm^-3
low-solubility barrier: S = 1.0e+14 cm^-3, same D
its R1 = 3.000e-04 cm2 s
its flux = 3.3322e+03 cm^-2 s^-1
flux reduction factor = 2992
its time lag = 6500 s
time lag of example = 6168 s = 1.71 h
barrier sites 0.2 eV deeper: flux ratio 1.0000
same change: time-lag ratio = 23.18
flux after 3600 s / steady flux = 0.269
copper passed in 3600 s = 2.503e+09 cm^-2
steady flux times 3600 s = 3.589e+10 cm^-2
barrier site density = 5.0e+22 cm^-3
barrier site filling = 0.200 %
flux change by site exclusion = -1.2e-03 %
flux gain if barrier is removed = 0.300 %
interface hop of 0.3 nm: 0.30 % of R2
extra interface energy for 10 % of R2 = 0.203 eV
film relative permittivity = 2.7
ion space-charge parameter = 11.56 (no unit)
ions, 0.0 V (0.00 MV/cm): flux / neutral flux
  no space charge 1.000, with space charge 0.723
ions, 0.3 V (0.03 MV/cm): flux / neutral flux
  no space charge 5.138, with space charge 3.354
ions, 5.0 V (0.50 MV/cm): flux / neutral flux
  no space charge 68.704, with space charge 65.912
barrier energies: diffusion 2.0, solution 0.3 eV
film energies: diffusion 1.2, solution 0.8 eV
at 378 K: steady flux = 1.75e-05 cm^-2 s^-1
at 378 K: barrier share = 14.5 %
at 378 K: time lag = 6.3e+07 years
```
